# Lamellar period of a strongly segregated diblock copolymer, derived in two ways: a numerical check

```python
# Result under test: the lamellar period of a strongly segregated symmetric
# diblock copolymer melt,
#   D = (32/(pi^2 sqrt(6)))^(1/3) * b * chi^(1/6) * N^(2/3).
# N: segments per chain, b: statistical segment length, v: segment volume,
# chi: Flory parameter, kT: thermal energy, D: one A layer plus one B layer.
# The law is compared with numerical minimization of its two energies and with
# self-consistent field theory (SCFT) of the complete chain at finite chi*N.
import numpy as np
from scipy import constants
from scipy.fft import dct
from scipy.linalg import eigh
from scipy.optimize import fsolve, minimize, minimize_scalar


def period_law(N, chi, b):
    return (32 / (np.pi**2 * np.sqrt(6)))**(1 / 3) * b * chi**(1/6) * N**(2/3)


def numerical_interface(chi, b, half_box=80.0, points=201):
    """Minimize the long-chain interface functional; return gamma*v/kT, width."""
    z = np.linspace(-half_box, half_box, points)
    dz = z[1] - z[0]

    def energy_and_gradient(inner):
        theta = np.concatenate(([0.0], inner, [np.pi / 2]))
        step = np.diff(theta)
        energy = b**2 / 6 * np.sum(step**2) / dz
        energy += chi * dz * np.sum(np.sin(2 * theta)**2) / 4
        gradient = b**2 / 3 * (step[:-1] - step[1:]) / dz
        gradient += chi * dz * np.sin(4 * inner) / 2
        return energy, gradient

    ramp = np.linspace(0, np.pi / 2, points)[1:-1]
    best = minimize(energy_and_gradient, ramp, jac=True, method="L-BFGS-B",
                    options={"ftol": 1e-14, "gtol": 1e-8, "maxiter": 10000})
    theta = np.concatenate(([0.0], best.x, [np.pi / 2]))
    slope = np.gradient(np.sin(theta)**2, dz)
    return best.fun, 1 / slope.max()


def sampled_brush(height, segments, b, samples=1500):
    """Build the brush paths; return mean stretching energy/kT and filling."""
    u = (np.arange(samples) + 0.5) / samples
    free_end = height * np.sqrt(1 - (1 - u)**2)
    s_edges = np.linspace(0, segments, samples + 1)
    s_mid = 0.5 * (s_edges[1:] + s_edges[:-1])
    edges = free_end[:, None] * np.cos(np.pi * s_edges / (2 * segments))
    middle = free_end[:, None] * np.cos(np.pi * s_mid / (2 * segments))
    ds = segments / samples
    energy = 1.5 / b**2 * np.mean(np.sum(np.diff(edges, axis=1)**2, axis=1)) / ds
    counts, _ = np.histogram(middle, bins=20, range=(0, height))
    return energy, counts / counts.mean()


def scft_state(w, chiN, D, cosine):
    """Density of A and free energy/kT per chain; lengths in b*sqrt(N)."""
    M = len(w)
    k = 2 * np.pi * np.arange(M) / D
    H = (cosine.T * (k**2 / 6)) @ cosine + np.diag(w)
    lam, V = eigh(H)
    start = V.sum(axis=0)
    g_A = V @ (np.exp(-lam / 2) * start)
    g_B = g_A[::-1]
    Q = np.mean(g_A * g_B)
    gap = np.maximum(np.abs(lam[:, None] - lam[None, :]), 1e-12)
    low = np.minimum(lam[:, None], lam[None, :])
    kernel = np.exp(-low / 2) * (-np.expm1(-gap / 2) / gap)
    weights = start[:, None] * kernel * (V.T @ g_B)[None, :]
    phi_A = np.sum((V @ weights) * V, axis=1) / Q
    phi_B = phi_A[::-1]
    F = -np.log(Q) + np.mean(chiN * phi_A * phi_B - w * phi_A
                             - w[::-1] * phi_B)
    return phi_A, F


def scft_period(chiN, M):
    """Optimal period in b*sqrt(N), free energy/kT, worst field residual."""
    cosine = dct(np.eye(M), type=2, norm="ortho", axis=0)
    D_ref = period_law(1.0, chiN, 1.0)
    ratios = np.array([0.88, 0.96, 1.04, 1.12])
    # Starting field only: tanh interface plus parabolic brush potential.
    x = (np.arange(M) + 0.5) * D_ref * ratios[0] / (2 * M)
    z = x - D_ref * ratios[0] / 4
    guess_A = 0.5 * (1 - np.tanh(z * np.sqrt(6 * chiN)))
    w = chiN * (1 - guess_A) * (1 - 3 * guess_A) - 1.5 * np.pi**2 * z**2
    w -= w.mean()
    energies, worst = [], 0.0
    for ratio in ratios:
        D = ratio * D_ref

        def residual(field):
            # Mirror-even part: incompressibility. Mirror-odd part: exchange
            # field. The mean fixes the irrelevant additive constant.
            phi_A, _ = scft_state(field, chiN, D, cosine)
            return (chiN * (2 * phi_A - 1) + field - field[::-1]
                    + field.mean())

        for attempt in range(4):
            w = fsolve(residual, w, xtol=1e-9, epsfcn=1e-10, maxfev=12 * M,
                       full_output=True)[0]
            error = np.max(np.abs(residual(w)))
            if error < 1e-5:
                break
        worst = max(worst, error)
        phi_A, F = scft_state(w, chiN, D, cosine)
        assert phi_A[0] > 0.9 and phi_A[-1] < 0.1, "not a lamellar solution"
        energies.append(F)
    # ratio*F is smooth and nearly cubic, so a cubic interpolates it well.
    cubic = np.polyfit(ratios, ratios * np.array(energies), 3)
    best = minimize_scalar(lambda r: np.polyval(cubic, r) / r,
                           bounds=(ratios[0], ratios[-1]), method="bounded",
                           options={"xatol": 1e-8})
    assert ratios[0] + 0.005 < best.x < ratios[-1] - 0.005
    return best.x * D_ref, best.fun, worst


# Round model parameters; lengths in angstrom, energies in eV.
N, chi, b, v, T = 1000, 0.1, 7.0, 150.0, 450.0
kT = constants.k * T / constants.e
D = period_law(N, chi, b)

# Interface: direct minimization against the closed tension and width.
tension_num, width_num = numerical_interface(chi, b)
tension = b * np.sqrt(chi / 6)
width = 2 * b / np.sqrt(6 * chi)
assert abs(tension_num / tension - 1) < 3e-3
assert abs(width_num / width - 1) < 2e-2

# Path inequality: lowest eigenvalue, free end at s=0, fixed end at s=1.
cells = 300
operator = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
operator[0, 0] = 1
operator[-1, -1] = 3
lowest = eigh(operator * cells**2, eigvals_only=True)[0]
assert abs(lowest / (np.pi / 2)**2 - 1) < 1e-4

# Brush: sampled paths must fill space and have the minimum energy.
stretch_block, filling = sampled_brush(D / 4, N / 2, b)
brush_formula = np.pi**2 * (D / 4)**2 / (8 * (N / 2) * b**2)
assert np.max(np.abs(filling - 1)) < 0.02
assert abs(stretch_block / brush_formula - 1) < 2e-3
uniform_block = 1.5 * (D / 4)**2 / ((N / 2) * b**2)
assert uniform_block > stretch_block

# Unequal blocks: total stretching energy at the same period.
f = 0.3
stretch_unequal = (sampled_brush(f * D / 2, f * N, b)[0]
                   + sampled_brush((1 - f) * D / 2, (1 - f) * N, b)[0])
assert abs(stretch_unequal / (2 * stretch_block) - 1) < 2e-3

# Balance of the two numerically obtained energies.
balance = minimize_scalar(
    lambda d: 2 * N * tension_num / d + 2 * stretch_block * (d / D)**2,
    bounds=(0.3 * D, 3 * D), method="bounded", options={"xatol": 1e-6})
assert abs(balance.x / D - 1) < 3e-3
interface_chain = 2 * N * tension_num / balance.x
stretch_chain = 2 * stretch_block * (balance.x / D)**2
assert abs(interface_chain / stretch_chain - 2) < 1e-3

# Complete diblock at finite segregation.
segregations = [25.0, 100.0, 400.0]
scft = [scft_period(c, M) for c, M in zip(segregations, [48, 64, 96])]
periods = np.array([item[0] for item in scft])
laws = np.array([period_law(1.0, c, 1.0) for c in segregations])
exponents = np.diff(np.log(periods)) / np.diff(np.log(segregations))
assert max(item[2] for item in scft) < 1e-5
# Finite-segregation corrections vanish slowly, hence the wide margins.
assert np.all(np.abs(periods[1:] / laws[1:] - 1) < 0.10)
assert abs(exponents[1] - 1 / 6) < 0.03
assert abs(exponents[1] - 1 / 6) < abs(exponents[0] - 1 / 6)

print(f"segments N: {N}")
print(f"Flory parameter chi: {chi}")
print(f"chi*N: {chi * N:.0f}")
print(f"segment length b: {b:.1f} angstrom")
print(f"segment volume v: {v:.0f} angstrom^3")
print(f"temperature: {T:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"unperturbed chain size b*sqrt(N): {b * np.sqrt(N):.1f} angstrom")
print(f"interfacial tension, formula: {kT * tension / v:.4e} eV/angstrom^2")
print(f"interfacial tension, numeric: {kT*tension_num/v:.4e} eV/angstrom^2")
print(f"interface width, formula: {width:.2f} angstrom")
print(f"interface width, numeric: {width_num:.2f} angstrom")
print(f"lowest path eigenvalue, numeric: {lowest:.5f}")
print(f"(pi/2)^2: {(np.pi / 2)**2:.5f}")
print(f"largest filling error of sampled brush: {abs(filling-1).max():.4f}")
print(f"stretching per block, sampled: {stretch_block:.4f} kT")
print(f"stretching per block, formula: {brush_formula:.4f} kT")
print(f"stretching per block, all ends at edge: {uniform_block:.4f} kT")
print(f"stretching per chain, f=0.5: {2 * stretch_block:.4f} kT")
print(f"stretching per chain, f=0.3: {stretch_unequal:.4f} kT")
print(f"period prefactor: {period_law(1, 1, 1):.4f}")
print(f"period D, formula: {D:.1f} angstrom")
print(f"period D, formula: {D / 10:.2f} nm")
print(f"period D, numerical balance: {balance.x:.1f} angstrom")
print(f"brush height D/4: {D / 4:.1f} angstrom")
print(f"area per chain: {2 * N * v / D:.1f} angstrom^2")
print(f"interfacial energy per chain: {kT * interface_chain:.4f} eV")
print(f"stretching energy per chain: {kT * stretch_chain:.4f} eV")
print(f"interfacial/stretching energy: {interface_chain/stretch_chain:.4f}")
print(f"D after doubling N: {period_law(2 * N, chi, b):.1f} angstrom")
print(f"D after doubling chi: {period_law(N, 2 * chi, b):.1f} angstrom")
for c, result, law in zip(segregations, scft, laws):
    F_law = 2 * np.sqrt(c / 6) / law + np.pi**2 * law**2 / 32
    print(f"chi*N={c:.0f}: D/(b sqrt N) SCFT {result[0]:.4f}, law {law:.4f}")
    print(f"  period ratio SCFT/law: {result[0] / law:.4f}")
    print(f"  energy per chain: SCFT {result[1]:.3f}, law {F_law:.3f} kT")
print(f"SCFT period at example chi*N: {periods[1]*b*np.sqrt(N):.1f} angstrom")
print(f"SCFT chi exponent, chi*N 25 to 100: {exponents[0]:.4f}")
print(f"SCFT chi exponent, chi*N 100 to 400: {exponents[1]:.4f}")
print(f"SCFT N exponent, chi*N 100 to 400: {0.5 + exponents[1]:.4f}")
print(f"limiting chi exponent 1/6: {1 / 6:.4f}")
print("PASS")
```

Output:

```
segments N: 1000
Flory parameter chi: 0.1
chi*N: 100
segment length b: 7.0 angstrom
segment volume v: 150 angstrom^3
temperature: 450 K
kT: 0.03878 eV
unperturbed chain size b*sqrt(N): 221.4 angstrom
interfacial tension, formula: 2.3362e-04 eV/angstrom^2
interfacial tension, numeric: 2.3360e-04 eV/angstrom^2
interface width, formula: 18.07 angstrom
interface width, numeric: 18.11 angstrom
lowest path eigenvalue, numeric: 2.46740
(pi/2)^2: 2.46740
largest filling error of sampled brush: 0.0008
stretching per block, sampled: 0.8629 kT
stretching per block, formula: 0.8629 kT
stretching per block, all ends at edge: 1.0492 kT
stretching per chain, f=0.5: 1.7258 kT
stretching per chain, f=0.3: 1.7258 kT
period prefactor: 1.0980
period D, formula: 523.6 angstrom
period D, formula: 52.36 nm
period D, numerical balance: 523.6 angstrom
brush height D/4: 130.9 angstrom
area per chain: 572.9 angstrom^2
interfacial energy per chain: 0.1338 eV
stretching energy per chain: 0.0669 eV
interfacial/stretching energy: 2.0000
D after doubling N: 831.2 angstrom
D after doubling chi: 587.8 angstrom
chi*N=25: D/(b sqrt N) SCFT 1.7496, law 1.8775
  period ratio SCFT/law: 0.9319
  energy per chain: SCFT 4.402, law 3.262 kT
chi*N=100: D/(b sqrt N) SCFT 2.3369, law 2.3655
  period ratio SCFT/law: 0.9879
  energy per chain: SCFT 7.249, law 5.178 kT
chi*N=400: D/(b sqrt N) SCFT 2.9896, law 2.9804
  period ratio SCFT/law: 1.0031
  energy per chain: SCFT 11.070, law 8.219 kT
SCFT period at example chi*N: 517.3 angstrom
SCFT chi exponent, chi*N 25 to 100: 0.2088
SCFT chi exponent, chi*N 100 to 400: 0.1777
SCFT N exponent, chi*N 100 to 400: 0.6777
limiting chi exponent 1/6: 0.1667
PASS
```
